\section*{How does a stretched-exponential threshold shift scale with each parameter of dispersive hydrogen diffusion?}

\subsection*{Question}

I am modelling a thin-film transistor with an amorphous silicon channel under constant gate bias. Defects form at a rate proportional to the remaining overdrive and to a hydrogen diffusivity that falls with time,
\begin{equation}
D(t)=D_0(\omega t)^{\beta-1},\qquad 0<\beta<1 .
\end{equation}
I want to know what happens when each parameter becomes small or large, and where the crossovers lie. I also want to replace hydrogen by deuterium, which I model as a lower prefactor $D_0$. My first guess is that a prefactor lower by a factor $r$ makes the time scale longer by $1/r$. Is that right?

\subsection*{Answer}

If $D_0$ alone changes, the time scale grows by $r^{-1/\beta}$, which is more than $1/r$. Your guess holds if $\omega$ falls by the same factor $r$. Both statements follow from the solution below.

\paragraph{Solution.} Let $V_0>0$ be the overdrive at $t=0$, when the bias is switched on and the clock in $D(t)$ starts. Let $\Delta V(t)$ be the threshold shift, with $\Delta V(0)=0$. Each defect raises the threshold by the same amount, so the rate law reads
\begin{equation}
\frac{d\,\Delta V}{dt}=A\,D(t)\,\bigl(V_0-\Delta V\bigr),
\end{equation}
where the constant $A$ has the dimension of an inverse area. Separating variables gives $\Delta V=V_0(1-e^{-X})$ with
\begin{equation}
X(t)=A\int_0^t D(u)\,du=\frac{AD_0}{\omega}\,\frac{(\omega t)^\beta}{\beta}.
\end{equation}
The integrand diverges at $u=0$, but the integral converges because $\beta>0$. Writing $X=(t/\tau)^\beta$ yields
\begin{equation}
\Delta V=V_0\left[1-e^{-(t/\tau)^\beta}\right],\qquad
\tau=\frac1\omega\left(\frac{\beta}{\kappa}\right)^{1/\beta},\qquad
\kappa=\frac{AD_0}{\omega}.
\end{equation}

\paragraph{Dimensional analysis.} The six quantities $\Delta V,V_0,t,A,D_0,\omega$ involve voltage, length and time. They form three dimensionless groups, $\Delta V/V_0$, $\omega t$ and $\kappa$, and $\beta$ is a fourth number. The rate law then merges $\omega t$ and $\kappa$ into $X$. Since $V_0$ does not enter $\tau$, the shift is proportional to $V_0$ at every time, and no crossover in $V_0$ exists. The other scalings are
\begin{equation}
\tau\propto (AD_0)^{-1/\beta}\,\omega^{(1-\beta)/\beta}.
\end{equation}

\paragraph{Short and long times.} Expanding in small $X$ gives
\begin{equation}
\frac{\Delta V}{V_0}=X-\frac{X^2}{2}+O(X^3),
\end{equation}
a power law $t^\beta$ with a negative correction. At large $X$ the remaining overdrive is $V_0e^{-X}$. The logarithmic slope connects the two regimes:
\begin{equation}
\frac{d\ln\Delta V}{d\ln t}=\frac{\beta X}{e^X-1}.
\end{equation}
It starts at $\beta$ and has dropped to $\beta/(e-1)$ at $t=\tau$, where the extrapolated power law reaches $V_0$.

To put edges on the crossover, choose a tolerance $\eta$. The power law exceeds the shift by the fraction $\eta$ when
\begin{equation}
\frac{X_\eta}{1-e^{-X_\eta}}=1+\eta,\qquad X_\eta=2\eta+O(\eta^2).
\end{equation}
The remaining overdrive has fallen to $\eta V_0$ when $X=\ln(1/\eta)$. The ratio of these two times is
\begin{equation}
\frac{t_{\mathrm{late}}}{t_{\mathrm{early}}}=\left[\frac{\ln(1/\eta)}{X_\eta}\right]^{1/\beta}.
\end{equation}
For $\eta=0.1$ the bracket is 11.9, so a smaller $\beta$ widens the crossover.

\paragraph{Small and large $A$, $D_0$ and $\omega$ at fixed $t$.} $X$ is proportional to $AD_0$. For small $A$ or $D_0$ the shift is therefore linear in that parameter, with relative correction $-X/2$. For large values it saturates at $V_0$ with deficit $V_0e^{-X}$. For $\omega$ the order is reversed, because $X\propto\omega^{\beta-1}$: a large $\omega$ gives a small shift. Setting $X=1$ locates the crossovers,
\begin{equation}
D_0^\times=\frac{D_0}{X},\qquad A^\times=\frac{A}{X},\qquad \omega^\times=\omega\,X^{1/(1-\beta)},
\end{equation}
where $X$ on the right is evaluated at the actual parameters and one parameter is varied at a time.

\paragraph{A cap on the early diffusivity.} The small-$\omega$ side needs one more premise if $D$ is to stay finite. Let $D=D_0$ for $t<1/\omega$, and keep the dispersive law afterwards. For $t\ge1/\omega$ the exponent becomes
\begin{equation}
X_{\mathrm{cap}}=\kappa+\kappa\,\frac{(\omega t)^\beta-1}{\beta}
=X-\kappa\,\frac{1-\beta}{\beta}.
\end{equation}
The cap thus multiplies the remaining overdrive by the constant $\exp[\kappa(1-\beta)/\beta]$, which tends to 1 for $\kappa\ll\beta/(1-\beta)$. Relative to $X$ the correction is $(1-\beta)/(\omega t)^\beta$, which decays with time.

In the opposite limit $\kappa\gg1$, the capped model follows $1-e^{-AD_0t}$ until $t=1/\omega$, when a fraction $e^{-\kappa}$ of the overdrive is left. Nearly the whole shift is then a plain exponential. The uncapped $\tau$ equals $1/\omega$ at $\kappa=\beta$, so $\tau$ lies in the dispersive range when $\kappa<\beta$.

\paragraph{$\beta$ near 1.} Put $\beta=1-\epsilon$ and $k=AD_0$, and hold $k$, $\omega$ and $t$ fixed. Then
\begin{equation}
X=kt\left[1+\epsilon\,(1-\ln\omega t)+O(\epsilon^2)\right],
\end{equation}
\begin{equation}
\frac{\Delta V}{V_0}=1-e^{-kt}+\epsilon\,kt\,e^{-kt}(1-\ln\omega t)+O(\epsilon^2).
\end{equation}
The first-order correction changes sign at $\omega t=e$: dispersion raises the shift before that time and lowers it afterwards. The time scale becomes
\begin{equation}
\tau=\frac1k\left[1+\epsilon\left(\ln\frac{\omega}{k}-1\right)+O(\epsilon^2)\right].
\end{equation}
For $\omega t>e$ the correction to $X$ is as large as its leading term at $\epsilon^\times=1/(\ln\omega t-1)$. The crossover therefore moves towards $\beta=1$ as the stress gets longer.

\paragraph{$\beta$ near 0.} The answer depends on what is held fixed. At fixed $\kappa$ and $\omega t$,
\begin{equation}
X=\frac{\kappa}{\beta}+\kappa\ln\omega t+O(\beta),
\end{equation}
which diverges, so the uncapped model completes its shift at any $t>0$. The divergence comes from the lower limit of the time integral. With the cap the limit is finite, and for $t\ge1/\omega$ the remaining overdrive follows a power law,
\begin{equation}
\frac{V_0-\Delta V}{V_0}\to e^{-\kappa}(\omega t)^{-\kappa}.
\end{equation}

If $\tau$ is held fixed instead, set $y=\beta\ln(t/\tau)$, so that $X=e^y$. Then
\begin{equation}
\frac{\Delta V}{V_0}=1-\frac1e+\frac{y}{e}-\frac{y^3}{6e}+O(y^4).
\end{equation}
The quadratic term vanishes, and the shift is logarithmic in time around $\tau$. The cubic term is a fraction $\eta$ of the linear one at $|y|=\sqrt{6\eta}$. By this estimate the logarithmic window reaches a factor $\exp(\sqrt{6\eta}/\beta)$ to either side of $\tau$.

\paragraph{Replacing hydrogen by deuterium.} Let $D_0$ fall by the factor $r<1$ and $\omega$ by a factor $q$, with $A$ and $\beta$ unchanged. Then
\begin{equation}
\frac{\tau_{\mathrm D}}{\tau_{\mathrm H}}=\left(\frac{q^{1-\beta}}{r}\right)^{1/\beta}.
\end{equation}
For $q=1$ this is $r^{-1/\beta}$. For $q=r$ it is $1/r$, because every rate in the problem has then slowed by the same factor.

Take $q=1$ from here on, and let $X$ be the exponent of the hydrogen device. The deuterium exponent is $rX$, and the ratio of the shifts at equal time is
\begin{equation}
\frac{\Delta V_{\mathrm D}}{\Delta V_{\mathrm H}}=\frac{1-e^{-rX}}{1-e^{-X}}
=r\left[1+\frac{(1-r)X}{2}+O(X^2)\right].
\end{equation}
It tends to $r$ at short times and to 1 at long times. The absolute benefit $V_0(e^{-rX}-e^{-X})$ vanishes at both ends and peaks at
\begin{equation}
X^*=\frac{\ln(1/r)}{1-r}.
\end{equation}
For a weak isotope effect, $r=1-\delta$ with small $\delta$, the time scale grows by the fraction $\delta/\beta$ to first order. The benefit is then $V_0\,\delta\,Xe^{-X}$, which peaks at $V_0\delta/e$ near $t=\tau_{\mathrm H}$. For $r\to0$ at fixed time, the deuterium shift is $V_0rX(1-rX/2)$ up to third order in $r$.

\paragraph{Numbers for a model transistor.} All material parameters here are assumed, so the results belong to the model. Take $\beta=0.55$, $\omega=10\ \mathrm{ns^{-1}}$, $A=10\ \mathrm{nm^{-2}}$, a hydrogen prefactor $D_0=20\ \mathrm{nm^2/s}$ and $r=0.7$. The initial overdrive is set to 20 V. The time scales are
\begin{itemize}
\item hydrogen: $\tau_{\mathrm H}=3360$ s;
\item deuterium with unchanged $\omega$: $\tau_{\mathrm D}=6420$ s, longer by a factor 1.91;
\item deuterium with $\omega$ lowered by $r$ as well: 4800 s, longer by a factor 1.43.
\end{itemize}

With unchanged $\omega$ the shifts are:

\begin{center}
\begin{tabular}{cccc}
stress time (s) & $\Delta V_{\mathrm H}$ (V) & $\Delta V_{\mathrm D}$ (V) & ratio\\
\hline
10 & 0.800 & 0.563 & 0.704\\
1000 & 8.03 & 6.04 & 0.752\\
100000 & 20.0 & 19.8 & 0.991
\end{tabular}
\end{center}

The benefit of deuterium peaks at 4600 s, where it amounts to 2.61 V.

The crossovers of the deuterated device follow from the formulas above:
\begin{itemize}
\item With $\eta=0.1$, the power law holds to that tolerance up to 325 s. The remaining overdrive falls to $\eta V_0$ at a time 90.1 times later.
\item The logarithmic window extends a factor 4.09 to either side of $\tau_{\mathrm D}$.
\item At 1000 s of stress, $X=1$ would require $D_0^\times=38.9\ \mathrm{nm^2/s}$, or $\omega^\times=1.03\ \mathrm{ns^{-1}}$ with $D_0$ unchanged.
\item At the same time $\epsilon^\times=0.0346$. The assumed $1-\beta$ is larger, so the first-order expansion about $\beta=1$ does not describe this device.
\item The cap acts before $1/\omega=0.100$ ns and changes the later remaining overdrive by less than one part in a million.
\end{itemize}

For your deuterium comparison, the early shift ratio gives $r$ if $\omega$ is unchanged, but $r^\beta$ if $\omega$ falls with $D_0$. The early ratio by itself therefore does not separate the two cases. With $\beta$ known from the slope, an independent value of $r$ does: the ratio of the time scales is $r^{-1/\beta}$ in the first case and $1/r$ in the second.